# Why Poole-Frenkel barrier lowering is twice Schottky lowering: test program

```python
"""
Result under test: at equal field F and permittivity eps,
  Schottky lowering       D_S  = sqrt(e^3 F / (4 pi eps))
  Poole-Frenkel lowering  D_PF = sqrt(e^3 F / (pi eps)) = 2 D_S,
because the trap's positive centre is fixed while the metal's induced
charge follows the electron.
Symbols: A = e^2/(4 pi eps) in eV nm; F = force of the field in eV/nm;
x = distance of the electron from the metal or the trap centre in nm.
Energies are in eV, from the band edge without Coulomb or image terms.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.ndimage import label
from scipy.optimize import minimize_scalar
from scipy.special import ellipkm1

# Inputs: rough typical values for a silicon nitride film
eps_opt, eps_static = 4.0, 7.0
field_MVcm, breakdown_MVcm = 0.5, 10.0
film_nm, temperature = 20.0, 400.0
mass_ratio, trap_depth, metal_barrier = 0.4, 1.2, 2.0

F = field_MVcm * 0.1
A = sc.e / (4 * np.pi * sc.epsilon_0 * eps_opt) * 1e9
kT = sc.k * temperature / sc.e


def formula_pf(field_eV_nm, eps_r):
    """Derived Poole-Frenkel lowering in eV, evaluated in SI units."""
    return np.sqrt(sc.e * field_eV_nm * 1e9 / (np.pi * sc.epsilon_0 * eps_r))


def formula_schottky(field_eV_nm, eps_r):
    """Derived Schottky lowering in eV, evaluated in SI units."""
    return np.sqrt(sc.e * field_eV_nm * 1e9
                   / (4 * np.pi * sc.epsilon_0 * eps_r))


def find_top(energy, low, high):
    """Position and energy of the barrier top, found numerically."""
    res = minimize_scalar(lambda x: -energy(x), bounds=(low, high),
                          method="bounded", options={"xatol": 1e-8})
    return res.x, energy(res.x)


# 1. Grounded plane: solve for its surface charge with no image assumed.
# The plane is cut into rings; their charge must cancel the electron's
# potential at every ring. Charges are in units of e.
edges = np.concatenate(([0.0], np.geomspace(1e-2, 1e4, 240)))
inner, outer = edges[:-1], edges[1:]
centre = 0.5 * (inner + outer)
gl_x, gl_w = np.polynomial.legendre.leggauss(12)
matrix = np.zeros((len(centre), len(centre)))
for left, right in ((inner, centre), (centre, outer)):
    half = 0.5 * (right - left)
    for node, weight in zip(gl_x, gl_w):
        ring = 0.5 * (left + right) + half * node
        total = centre[:, None] + ring[None, :]
        gap = centre[:, None] - ring[None, :]
        matrix += (weight * half * 4 * ring)[None, :] \
            * ellipkm1((gap / total) ** 2) / total


def surface_charge(x):
    """Ring charge densities induced by an electron at height x."""
    return np.linalg.solve(matrix, 1 / np.sqrt(centre**2 + x**2))


def plane_potential(density, x):
    return 2 * np.pi * np.sum(density * (np.sqrt(outer**2 + x**2)
                                         - np.sqrt(inner**2 + x**2)))


def plane_force(density, x):
    return 2 * np.pi * x * np.sum(density * (1 / np.sqrt(inner**2 + x**2)
                                             - 1 / np.sqrt(outer**2 + x**2)))


force_ratios = []
for x in (0.5, 1.0, 3.0, 10.0):
    force_ratios.append(plane_force(surface_charge(x), x) * x**2)
force_ratios = np.array(force_ratios)
assert np.allclose(force_ratios, 0.25, rtol=0.01)

# Work to infinity from x = 1 nm, with x' = 1/t and t from 0 to 1
t_nodes, t_weights = np.polynomial.legendre.leggauss(8)
t_nodes, t_weights = 0.5 * (t_nodes + 1), 0.5 * t_weights
work = sum(w * plane_force(surface_charge(1 / t), 1 / t) / t**2
           for t, w in zip(t_nodes, t_weights))
mutual = plane_potential(surface_charge(1.0), 1.0)
assert abs(work / 0.25 - 1) < 0.01
assert abs(work / mutual - 0.5) < 0.005


# 2. Partner that recedes by k*x while the electron advances by x
def receding_barrier(k, field):
    def energy(x):
        pull = quad(lambda s: A / ((1 + k) * s) ** 2, x, np.inf)[0]
        return -pull - field * x
    position, top = find_top(energy, 0.1, 15.0)
    return position, -top


for field in (F, 4 * F):
    for k in (0.0, 0.5, 1.0):
        predicted = formula_pf(field, eps_opt) / (1 + k)
        assert abs(receding_barrier(k, field)[1] / predicted - 1) < 1e-5
x_pf, D_pf = receding_barrier(0.0, F)
x_half, D_half = receding_barrier(0.5, F)
x_s, D_s = receding_barrier(1.0, F)
assert abs(D_s / formula_schottky(F, eps_opt) - 1) < 1e-5
assert abs(D_pf / D_s - 2) < 1e-5
assert abs(x_pf / x_s - 2) < 1e-3
assert abs(x_pf / np.sqrt(A / F) - 1) < 1e-3
assert D_pf < trap_depth and D_s < metal_barrier

# Wrong bookkeeping: full mutual energy taken as the electron's energy
D_wrong = -find_top(lambda x: -A / (2 * x) - F * x, 0.1, 15.0)[1]
assert abs(D_pf / D_wrong - np.sqrt(2)) < 1e-5

# 3. Freeze the metal's surface charge while the electron leaves
x_freeze = 0.3
frozen = surface_charge(x_freeze)
D_frozen = -find_top(lambda x: -A * plane_potential(frozen, x) - F * x,
                     x_freeze, 10.0)[1]
assert abs(D_frozen / (formula_pf(F, eps_opt) - F * x_freeze) - 1) < 0.01

# 4. Lowest escape level from the trap in three dimensions: is the trap
# connected to the far side through points below a given energy?
z = np.arange(-5.0, 10.01, 0.05)
rho = np.arange(0.0, 8.01, 0.05)
Z, R = np.meshgrid(z, rho, indexing="ij")
landscape = -A / np.maximum(np.hypot(Z, R), 1e-3) - F * Z
i_trap, i_exit = np.argmin(abs(z)), np.argmin(abs(z - 9.0))


def can_escape(level):
    regions = label(landscape < level)[0]
    return regions[i_trap, 0] == regions[i_exit, 0] != 0


assert not can_escape(-formula_pf(F, eps_opt) - 0.002)
assert can_escape(-formula_pf(F, eps_opt) + 0.002)

# 5. Neglected: tunnelling below the top (one-dimensional WKB).
# Reflection in the steep potential near the metal or the centre is left
# out; for the metal it can turn the gain into a loss. The extra lowerings
# hold for a rate at one temperature, not for an activation energy or slope.
hb2_2m = sc.hbar**2 / (2 * mass_ratio * sc.m_e * sc.e) * 1e18
angles = np.linspace(0, np.pi, 801)


def wkb_exponent(B, below):
    """Twice the WKB action at energy 'below' under the top of -B/x - F x."""
    E = -2 * np.sqrt(B * F) - below
    root = np.sqrt(E**2 - 4 * B * F)
    mid, half = -E / (2 * F), root / (2 * F)
    x = mid - half * np.cos(angles)
    integrand = np.sqrt(F / (x * hb2_2m)) * (half * np.sin(angles)) ** 2
    return 2 * trapezoid(integrand, angles)


def tunnelling_gain(B, position):
    """Thermal emission with tunnelling divided by emission over the top."""
    h = 1e-3
    energy = lambda x: -B / x - F * x
    curvature = -(energy(position + h) - 2 * energy(position)
                  + energy(position - h)) / h**2
    quantum = np.sqrt(2 * hb2_2m * curvature)
    assert abs(wkb_exponent(B, 1e-3) * quantum / (2 * np.pi * 1e-3) - 1) < 0.02
    below = np.linspace(1e-6, 0.3, 1500)
    exponent = np.array([wkb_exponent(B, b) for b in below])
    under = np.exp(below / kT) / (1 + np.exp(exponent))
    assert under[-1] < 1e-3 * under.max()
    above = np.linspace(0, 20 * kT, 1500)
    over = np.exp(-above / kT) / (1 + np.exp(-2 * np.pi * above / quantum))
    return (trapezoid(under, below) + trapezoid(over, above)) / kT


gain_pf = tunnelling_gain(A, x_pf)
gain_s = tunnelling_gain(A / 4, x_s)
shift_pf, shift_s = kT * np.log(gain_pf), kT * np.log(gain_s)

# 6. Neglected: both electrodes of the film (sums over repeated images).
# The results are depths of the barrier tops below the band edge. Between
# the plates the tops lie below it even without field, so these depths are
# not the lowerings caused by the field, nor is their ratio.
n_pos = np.arange(1, 2001)
n_all = np.arange(-2000, 2001)


def self_energy(x, L):
    series = np.sum(1 / (n_pos * L - x) + 1 / (n_pos * L + x)
                    - 2 / (n_pos * L))
    return -A / 4 * (1 / x + series)


def pair_energy(x, d, L):
    return -A * np.sum(1 / abs(x - d - 2 * n_all * L)
                       - 1 / abs(x + d - 2 * n_all * L))


def lowering_between_plates(L):
    d = L / 2
    schottky = -find_top(lambda x: self_energy(x, L) - F * x, 0.1, 6.0)[1]
    trap = -find_top(lambda s: pair_energy(d + s, d, L)
                     + self_energy(d + s, L) + self_energy(d, L)
                     - F * s, 0.1, 6.0)[1]
    return trap, schottky


wide_pf, wide_s = lowering_between_plates(2000.0)
assert abs(wide_pf - D_pf) < 1e-3 and abs(wide_s - D_s) < 1e-3
plates_pf, plates_s = lowering_between_plates(film_nm)

# 7. Neglected: emission from the trap in all directions; backward
# directions are given the barrier without field
z_pf = D_pf / kT
forward = quad(lambda mu: np.exp(z_pf * (np.sqrt(mu) - 1)), 0, 1)[0]
direction_factor = 0.5 * (forward + np.exp(-z_pf))

print(f"Field: {field_MVcm:.2f} MV/cm")
print(f"Rough breakdown field: {breakdown_MVcm:.0f} MV/cm")
print(f"Field / breakdown field: {field_MVcm / breakdown_MVcm:.3f}")
print(f"Film thickness: {film_nm:.0f} nm")
print(f"Voltage across film: {F * film_nm:.2f} V")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {kT:.4f} eV")
print(f"Optical relative permittivity: {eps_opt:.1f}")
print(f"Static relative permittivity: {eps_static:.1f}")
print(f"Tunnelling mass: {mass_ratio:.2f} electron masses")
print(f"Coulomb constant A: {A:.4f} eV nm")
print("Plane force * x^2 / A at 0.5, 1, 3, 10 nm:",
      " ".join(f"{v:.4f}" for v in force_ratios))
print(f"Plane work to infinity * x / A: {work:.4f}")
print(f"Plane work / full mutual energy: {work / mutual:.4f}")
print(f"Poole-Frenkel top at: {x_pf:.3f} nm")
print(f"Schottky top at: {x_s:.3f} nm")
print(f"Poole-Frenkel lowering: {D_pf:.4f} eV")
print(f"Schottky lowering: {D_s:.4f} eV")
print(f"Ratio of lowerings: {D_pf / D_s:.4f}")
print(f"Lowering, partner receding at half speed: {D_half:.4f} eV")
print(f"Ratio if the energy half is forgotten: {D_pf / D_wrong:.4f}")
print(f"Surface charge frozen with electron at: {x_freeze:.1f} nm")
print(f"Lowering with frozen surface charge: {D_frozen:.4f} eV")
print(f"Trap depth: {trap_depth:.2f} eV")
print(f"Trap barrier left: {trap_depth - D_pf:.3f} eV")
print(f"Metal barrier: {metal_barrier:.2f} eV")
print(f"Metal barrier left: {metal_barrier - D_s:.3f} eV")
print(f"Boltzmann factor, Poole-Frenkel: {np.exp(D_pf / kT):.0f}")
print(f"Boltzmann factor, Schottky: {np.exp(D_s / kT):.1f}")
print(f"WKB tunnelling gain, Poole-Frenkel: {gain_pf:.2f}")
print(f"WKB tunnelling gain, Schottky: {gain_s:.2f}")
print(f"Extra lowering in WKB, Poole-Frenkel: {shift_pf:.4f} eV")
print(f"Extra lowering in WKB, Schottky: {shift_s:.4f} eV")
print("Apparent ratio at one temperature, WKB without reflection:",
      f"{(D_pf + shift_pf) / (D_s + shift_s):.3f}")
print(f"Poole-Frenkel top below band edge, both electrodes: {plates_pf:.4f} eV")
print(f"Schottky top below band edge, both electrodes: {plates_s:.4f} eV")
print(f"Ratio of these depths, not of lowerings: {plates_pf / plates_s:.3f}")
print("Poole-Frenkel lowering, static permittivity:",
      f"{formula_pf(F, eps_static):.4f} eV")
print("Schottky lowering, static permittivity:",
      f"{formula_schottky(F, eps_static):.4f} eV")
print(f"Trap rate factor, all directions: {direction_factor:.3f}")
print("verified")
```

Running it gives:

```
Field: 0.50 MV/cm
Rough breakdown field: 10 MV/cm
Field / breakdown field: 0.050
Film thickness: 20 nm
Voltage across film: 1.00 V
Temperature: 400 K
Thermal energy kT: 0.0345 eV
Optical relative permittivity: 4.0
Static relative permittivity: 7.0
Tunnelling mass: 0.40 electron masses
Coulomb constant A: 0.3600 eV nm
Plane force * x^2 / A at 0.5, 1, 3, 10 nm: 0.2500 0.2500 0.2500 0.2500
Plane work to infinity * x / A: 0.2500
Plane work / full mutual energy: 0.5000
Poole-Frenkel top at: 2.683 nm
Schottky top at: 1.342 nm
Poole-Frenkel lowering: 0.2683 eV
Schottky lowering: 0.1342 eV
Ratio of lowerings: 2.0000
Lowering, partner receding at half speed: 0.1789 eV
Ratio if the energy half is forgotten: 1.4142
Surface charge frozen with electron at: 0.3 nm
Lowering with frozen surface charge: 0.2533 eV
Trap depth: 1.20 eV
Trap barrier left: 0.932 eV
Metal barrier: 2.00 eV
Metal barrier left: 1.866 eV
Boltzmann factor, Poole-Frenkel: 2403
Boltzmann factor, Schottky: 49.0
WKB tunnelling gain, Poole-Frenkel: 1.28
WKB tunnelling gain, Schottky: 1.57
Extra lowering in WKB, Poole-Frenkel: 0.0084 eV
Extra lowering in WKB, Schottky: 0.0156 eV
Apparent ratio at one temperature, WKB without reflection: 1.848
Poole-Frenkel top below band edge, both electrodes: 0.2692 eV
Schottky top below band edge, both electrodes: 0.1342 eV
Ratio of these depths, not of lowerings: 2.006
Poole-Frenkel lowering, static permittivity: 0.2028 eV
Schottky lowering, static permittivity: 0.1014 eV
Trap rate factor, all directions: 0.112
verified
```
